Does d-shell response explain the short InCl bond from large-core potentials?

**Question**

I am comparing effective core potentials for indium on the bond length of InCl. The calculations are closed-shell Hartree-Fock, with all electrons kept on chlorine and the same basis throughout. The def2 potential leaves 21 electrons on indium and gives 243.7 pm. The Stuttgart and LANL2DZ potentials that leave three electrons give 236.3 pm and 238.4 pm.

My exercise says: "Attribute the difference to d-shell response." I see why that is tempting. The 21-electron calculation lets the 4d shell adjust to the chlorine, and the three-electron one has no 4d shell to adjust. But I have only subtracted two bond lengths, and I do not see how that identifies a cause. Can the d response be isolated? And where does the core-core repulsion come in, given that I treat the indium core as a point charge?

**Answer**

Your doubt is justified. Going from 21 electrons to three does two things at once: it stops the outer core from responding, and it replaces that core by a fitted potential. An intermediate calculation separates them. Keep the 21-electron potential and all its electrons, but forbid the 4d orbitals to change.

**What the two potentials treat differently**

Let Q be the number of indium electrons kept, so that the indium core has charge +Qe. With R the internuclear distance, the electronic Hamiltonian plus nuclear repulsion is

H_Q = Σᵢ [ −ħ²∇ᵢ²/(2m) − Qe²/(4πε₀ rᵢ,In) − 17e²/(4πε₀ rᵢ,Cl) + W_Q(i) ]
  + Σᵢ<ⱼ e²/(4πε₀ rᵢⱼ) + 17Qe²/(4πε₀R).

Here W_Q is the short-range, angular-momentum-dependent part of the core potential. It contains scalar relativistic effects through its fit; spin-orbit coupling is left out.

For Q = 21 the indium shells 4s²4p⁶4d¹⁰5s²5p¹ are explicit, and the molecule has 21 + 17 = 38 electrons. For Q = 3 only 5s²5p¹ remains, and there are 20. The 18 missing electrons enter in three places. Lowering Q from 21 to 3 puts them at the indium nucleus, both in the attraction −Qe²/(4πε₀ rᵢ,In) felt by the other electrons and in the last term. W₃ must imitate the rest of their effect on the other electrons. All three terms are fixed and cannot adjust to the chlorine.

**Freezing a shell without replacing it**

Take the 4s, 4p and 4d orbitals from a Hartree-Fock calculation on In⁺. This ion has a closed 5s² shell, so its orbitals have no preferred direction, and it is a natural reference for a bond with considerable In⁺Cl⁻ character. The choice is a convention, and the size of the response terms below depends on it. All numbers below use In⁺.

Put the coefficients of the frozen orbitals in the columns of C, and those of the remaining occupied orbitals in V. I use real orbitals and write † for the transpose. With S the overlap matrix, the conditions are

C†SC = 1, V†SV = 1, C†SV = 0.

The density matrix is D = 2CC† + 2VV†, the factors of 2 counting the two spins. Let h be the one-electron matrix and Γ(D) = J(D) − K(D)/2 the Coulomb and exchange matrix. The energy is

E = tr(Dh) + ½ tr[DΓ(D)] + 17·21e²/(4πε₀R).

Now vary V, keeping C fixed. Since Γ is linear in D and tr[AΓ(B)] = tr[BΓ(A)], the two variations of the quadratic term are equal and cancel the factor ½:

δE = tr(δD h) + tr[δD Γ(D)] = tr(F δD), F = h + Γ(D).

To build in the orthogonality to the frozen shell, choose a matrix X whose columns span its complement,

C†SX = 0, X†SX = 1,

and write V = Xa with a†a = 1. Only a varies, so

δD = 2X(δa a† + a δa†)X†,
δE = 4 tr(δa† X†FX a),

where the two halves of δD contribute equally because F is symmetric. The constraint a†a = 1 brings in a symmetric matrix of multipliers. A rotation among the occupied orbitals, which leaves D unchanged, makes that matrix diagonal, and the stationary condition becomes

X†FX a = a ε.

F is built from the full density, including the frozen electrons. Their Coulomb field, their exchange and the orthogonality they impose on chlorine's electrons are therefore all still present. What has been removed is their freedom to change.

I use two such calculations. In F4d the five 4d orbitals are frozen. In F4spd the 4s and 4p orbitals are frozen as well, which leaves 38 − 18 = 20 active electrons. F4spd is thus the frozen-core problem that a three-electron potential tries to imitate.

**Splitting the difference**

Adding and subtracting the two intermediate bond lengths gives

R(3) − R(21) = [R(F4d) − R(21)]
  + [R(F4spd) − R(F4d)]
  + [R(3) − R(F4spd)].

The first bracket is the effect of losing the d response. The second is the further effect of losing the 4s and 4p response. The third is the replacement error: the change from a real but frozen shell to a fitted potential and a point charge. It also contains any difference between the data and methods used to fit W₂₁ and W₃. This is an identity, but the size of the first two brackets can depend on the order of freezing. Here 4d is frozen first.

**Which way does the d response move the bond?**

Every determinant allowed in F4spd is allowed in F4d, and every one allowed in F4d is allowed in the 21-electron calculation with nothing frozen. Minimizing over a larger set cannot raise the minimum, so at each R

E(21) ≤ E(F4d) ≤ E(F4spd).

The three-electron energy has no place in this chain, because it belongs to another Hamiltonian. Nor does the chain order the bond lengths. For those we need the distance dependence of the response energy

G(R) = E(F4d) − E(21) ≥ 0.

At R(21) the slope of E(21) vanishes, so the slope of E(F4d) there is G′. If G falls with distance, the frozen curve is still going downhill at R(21), and its nearby minimum lies further out. Freezing then lengthens the bond, and response shortens it.

For the size, put δ = R(F4d) − R(21) and k = E″(21) at R(21). The frozen minimum satisfies

0 = E′(21) + G′, evaluated at R(21) + δ.

To first order in δ, E′(21) = kδ and G′ = G′(R(21)) + G″δ. Since δ is itself of first order in G, the term G″δ is of second order and is dropped:

δ ≈ −G′(R(21))/k.

A constant G, however large, would not move the bond.

The computed values are:

G(222 pm) = 16.206 zJ
G(233 pm) = 10.133 zJ
G(244 pm) = 6.566 zJ
G(255 pm) = 4.442 zJ
G(266 pm) = 3.146 zJ

G falls steadily. Its slope at 244 pm follows from central differences with steps of 11 and 22 pm:

s₁ = (4.442 − 10.133)/22 = −0.2587 zJ/pm
s₂ = (3.146 − 16.206)/44 = −0.2968 zJ/pm.

The leading error of a central difference grows as the square of the step, so it is four times larger in s₂ than in s₁ and cancels in

G′(244 pm) ≈ (4s₁ − s₂)/3 = −0.246 zJ/pm.

The minimum is at 243.71 pm, 0.29 pm further in. The second difference gives

G″ ≈ (10.133 − 2·6.566 + 4.442)/11² = 0.012 zJ/pm²,

so the slope at the minimum is −0.246 − 0.29·0.012 = −0.249 zJ/pm. The force constant is 148.2 N/m. Since 1 N/m = 10⁻³ zJ/pm², this is 0.1482 zJ/pm², and

δ ≈ 0.249/0.1482 = 1.68 pm.

Locating the two minima on quartic curves through the energies at the five distances gives 245.32 − 243.71 = 1.61 pm. The second decimal of each length is not secure at this spacing of points. The first-order estimate is about 4% larger than this direct shift; terms of second order, such as G″δ and the anharmonicity of E(21), have been dropped.

So losing the d response, measured from the In⁺ orbitals, makes the bond longer by about 1.6 pm. Your three-electron bonds are shorter. The proposed cause has the wrong sign.

**The complete account**

Freezing 4s and 4p as well adds only 0.01 pm, so with this order of freezing nearly all the effect of outer-core response on the bond length falls in the d term. In pm, with the terms in the order of the split, the budgets are

Stuttgart: +1.6 + 0.0 − 9.0 = −7.4
LANL2DZ: +1.6 + 0.0 − 6.9 = −5.3.

The replacement error is larger in magnitude than the total, because the missing response cancels part of it. Relative to R(21), the totals are −3.0% and −2.2%.

This also shows when the exercise's attribution would be right. A three-electron potential that reproduced the F4spd curve would have no replacement error. It would give 245.3 pm, and its remaining deviation of +1.6 pm could fairly be assigned to the missing response, almost all of it from the d shell.

There is a practical consequence. Suppose you add to the three-electron energy a term −G(R) to restore the missing static response. Its slope −G′ is positive, so it pulls the atoms together and makes a bond that is already too short shorter still. Repairing the response alone worsens the agreement with the 21-electron result at this level of theory.

**Is G just polarization by a point charge?**

A shell of polarizability α in a field 𝓔 gains the energy α𝓔²/2. For a fixed point charge 𝓔 varies as R⁻², so the gain would vary as R⁻⁴. The average power over the computed range is

ln(16.206/3.146)/ln(266/222) ≈ 9.

The response energy therefore falls much faster than this simple model says. That does not identify the reason. The field at the indium core also comes from the deformed chlorine and from indium's own 5s electrons, and overlap with chlorine may matter too. "d-shell response" here means the whole energy gained by releasing the 4d orbitals, including the readjustment of the other orbitals that follows.

**The core-core term**

Now to your point charge. Let n(r) be the number density of the 18 frozen electrons. The shells are closed, so it is spherical. A charge +Ze at distance R from the indium nucleus has the interaction energy

U = −Ze²/(4πε₀) [ (1/R) ∫₀ᴿ 4πr²n dr + ∫ from R to ∞ of 4πr²n (1/r) dr ],

because a spherical layer inside R acts as if it were at the centre, while a layer outside R produces the constant potential of its own radius. The point model puts all 18 electrons at the centre:

U_point = −Ze²/(4πε₀) (1/R) [ ∫₀ᴿ 4πr²n dr + ∫ from R to ∞ of 4πr²n dr ].

Subtracting cancels the inner integrals and leaves the penetration energy

V(R) = U − U_point
  = Ze²/(4πε₀) ∫ from R to ∞ of 4πr²n (1/R − 1/r) dr.

It is positive because r > R in the integral: the point model overestimates the attraction between the core electrons and the charge. To differentiate, note that the integrand vanishes at the lower limit, so only the explicit 1/R contributes:

V′(R) = −Ze²N_out/(4πε₀R²),

where N_out is the number of frozen-shell electrons beyond R. The omitted term is repulsive, and adding it lengthens the bond. That is the direction needed to repair your three-electron results, so its size matters.

The 4d orbital of In⁺ has a root-mean-square radius of 67 pm, far less than the bond length. The part of the frozen shell's density beyond 244 pm adds up to only 5.3 × 10⁻⁴ of one electron. I tried two values of Z. Z = 17 is the bare chlorine nucleus, and is appropriate if W₃ already gives chlorine's electrons their share of the penetration. Z = 7 is the nucleus with its ten core electrons placed at the same point, for the case where W₃ has died out at the chlorine and gives them no such share. At 244 pm the penetration energies are 0.71 zJ and 0.29 zJ.

Adding V(R) to the three-electron energies and locating the minima again lengthens the bond by 0.33 pm for Z = 17 and 0.14 pm for Z = 7, with either potential. The larger shift is about 4% of the Stuttgart replacement error and 5% of the LANL2DZ one. The correction has the right sign but is far too small. These are electrostatic estimates for two idealized charges, not bounds on every core-core effect.

**What is left in the replacement error**

The three-electron potentials give too little net repulsion at short distance, compared with the frozen shell they stand for. In F4spd chlorine's electrons must stay orthogonal to a real 4s4p4d shell and have exchange with it, and indium's own valence electrons move in the field of that shell. W₃ imitates all of this with one fitted potential. The calculations above do not show which part of the imitation produces the error.

They do show that core size is not the whole story. The two three-electron potentials have the same core size and were used in the same basis, yet their bond lengths differ by 2.1 pm. That part of the discrepancy comes from the potentials themselves: how they were constructed and, possibly, how well this basis suits each of them. A cleaner test would fit a new three-electron potential to indium data from the same 21-electron potential, and then compare its InCl curve with F4spd. That would remove differences in the underlying reference data and leave the error of the replacement itself.

**How far the conclusion reaches**

The indium basis has 8 s, 7 p, 5 d and 1 f sets of uncontracted functions. The single f set limits how freely the d shell can polarize, so 1.6 pm belongs to this basis, and so do the other lengths. How much the terms would change in a larger basis is not computed here, so the tenths of a pm quoted above should not be read as converged. One possible artefact is that the 4d orbitals, once released, merely borrow chlorine's functions to repair gaps in indium's basis. Repeating the freezing for In⁺ with chlorine's functions present, but without its nucleus or electrons, puts the effect on the d term at about 0.003 pm. Gaps that already show in the undistorted ion therefore matter little. In the molecule, chlorine's functions can also help the d shell polarize where the single f set falls short, and this check does not measure that.

A further omission is electron correlation. In Hartree-Fock the d shell responds to the average field of the other electrons. Its correlated motion with the valence electrons is absent from all the curves, so these numbers say nothing about its effect on the bond length. The 21-electron result is therefore the reference for this comparison, not a prediction of the measured bond length.

For your exercise I would write: "At the Hartree-Fock level and in the basis used here, the three-electron potentials shorten the InCl bond by 5 to 7 pm relative to the 21-electron potential. Loss of d-shell response would lengthen it (by about 1.6 pm, with the shell frozen as in In⁺), so the shortening comes from the replacement of the outer core, not from its missing response."

Numbers as computed

```
InCl, restricted Hartree-Fock
basis functions: In 61, Cl 25
rms radius of In+ 4d orbital: 67.06 pm
R(21), all 21 electrons free: 243.71 pm
R(F4d), 4d frozen: 245.32 pm
R(F4spd), 4s4p4d frozen: 245.33 pm
force constant k, 21 electrons: 148.2 N/m
d term R(F4d)-R(21): +1.615 pm
first-order d term -G'/k: +1.682 pm
4s4p term R(F4spd)-R(F4d): +0.012 pm
borrowed-function artefact in d term: +0.0027 pm
G at 222 pm: 16.206 zJ
G at 233 pm: 10.133 zJ
G at 244 pm: 6.566 zJ
G at 255 pm: 4.442 zJ
G at 266 pm: 3.146 zJ
stuttgart: R(3) = 236.32 pm
stuttgart: total R(3)-R(21) = -7.389 pm
stuttgart: replacement term = -9.017 pm
stuttgart: d term / total = -0.219 (no unit)
stuttgart: core-core shift, Z=7: +0.137 pm
stuttgart: core-core shift, Z=17: +0.330 pm
lanl2dz: R(3) = 238.41 pm
lanl2dz: total R(3)-R(21) = -5.293 pm
lanl2dz: replacement term = -6.920 pm
lanl2dz: d term / total = -0.305 (no unit)
lanl2dz: core-core shift, Z=7: +0.136 pm
lanl2dz: core-core shift, Z=17: +0.327 pm
frozen-shell electrons beyond 244 pm: 5.338e-04
penetration energy at 244 pm, Z=7: 0.2904 zJ
penetration energy at 244 pm, Z=17: 0.7051 zJ
energy check at R(21), pyscf minus curve: +0.00123 zJ
```
